# Marshall Signs and Lieb-Mattis Ordering in Bipartite Spin Systems: verification in Python

The molecular numbers use the small basis STO-6G, so they illustrate the point and are not converged values. In the larger basis 6-31G, the exchange constant J of the H6 ring is about 50 percent larger at 2.5 angstrom and about twice as large at 3.0 angstrom. The gap deviations and singly occupied weights also depend on the basis.

```python
"""Marshall sign rule and Lieb-Mattis ordering, tested by diagonalization.

H = sum_{i<j} J_ij S_i.S_j, with J >= 0 between sublattices A and B, J <= 0
within one, and a connected bond graph. S_A, S_B: sums of the spin lengths.
Claims: in each sector of fixed M the ground state is unique, has amplitudes
(-1)^{sum_A (s_i-m_i)} times positive numbers, and total spin
max(|M|, |S_A-S_B|). The lowest energies E(S) rise for S >= |S_A-S_B|, and
E(S) > E(|S_A-S_B|) below it. Spins are stored as the integers 2S and 2M.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from pyscf import gto, fci
from pyscf.fci import cistring

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


class Cluster:
    """Product-basis operators for spins on sublattice A followed by B."""

    def __init__(self, spins_a, spins_b):
        self.spins = list(spins_a) + list(spins_b)
        self.n = len(self.spins)
        self.in_a = np.arange(self.n) < len(spins_a)
        self.s_a, self.s_b = sum(spins_a), sum(spins_b)
        self.two_special = int(round(2 * abs(self.s_a - self.s_b)))
        dims = [int(round(2 * s + 1)) for s in self.spins]
        self.sz, self.sp = [], []
        for i, s in enumerate(self.spins):
            m = s - np.arange(dims[i])
            raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
            left = np.eye(int(np.prod(dims[:i])))
            right = np.eye(int(np.prod(dims[i + 1:])))
            self.sz.append(np.kron(np.kron(left, np.diag(m)), right))
            self.sp.append(np.kron(np.kron(left, raising), right))
        self.m = np.array([np.diag(z) for z in self.sz])
        self.two_m = np.rint(2 * self.m.sum(axis=0)).astype(int)
        z, p = sum(self.sz), sum(self.sp)
        self.spin_sq = z @ z + 0.5 * (p @ p.T + p.T @ p)
        down = sum(self.spins[i] - self.m[i]
                   for i in range(self.n) if self.in_a[i])
        self.sign = 1 - 2 * (np.rint(down).astype(int) % 2)

    def hamiltonian(self, coupling):
        h = np.zeros_like(self.spin_sq)
        for i in range(self.n):
            for j in range(i + 1, self.n):
                if coupling[i, j] != 0:
                    flip = self.sp[i] @ self.sp[j].T
                    h += coupling[i, j] * (self.sz[i] @ self.sz[j]
                                           + 0.5 * (flip + flip.T))
        return h

    def levels(self, h):
        """Lowest energy for each 2S, from the sector with smallest |M|."""
        idx = np.flatnonzero(self.two_m == self.two_m.max() % 2)
        block = np.ix_(idx, idx)
        return lowest_by_spin(h[block], self.spin_sq[block])


def lowest_by_spin(h, spin_sq):
    w, v = np.linalg.eigh(spin_sq)
    two_s = np.rint(np.sqrt(1 + 4 * np.maximum(w, 0)) - 1).astype(int)
    result = {}
    for t in np.unique(two_s):
        q = v[:, two_s == t]
        result[int(t)] = float(np.linalg.eigvalsh(q.T @ h @ q)[0])
    return result


def random_coupling(c):
    """Random connected graph with the signs required by the theorem."""
    coupling = np.zeros((c.n, c.n))
    for j in range(1, c.n):
        parent = rng.integers(j)
        for i in range(j):
            if i == parent or rng.random() < 0.3:
                sign = -1 if c.in_a[i] == c.in_a[j] else 1
                coupling[i, j] = sign * rng.uniform(0.5, 1.5)
    return coupling


def check_theorem(c, h):
    """Test every M sector, then the ordering; return number of sectors."""
    sectors = np.unique(c.two_m)
    for two_m in sectors:
        idx = np.flatnonzero(c.two_m == two_m)
        block = np.ix_(idx, idx)
        sg = c.sign[idx]
        k = sg[:, None] * h[block] * sg[None, :]
        off = k - np.diag(np.diag(k))
        assert off.max() < 1e-12
        graph = csr_matrix((np.abs(off) > 1e-12).astype(int))
        assert connected_components(graph, directed=False)[0] == 1
        w, v = np.linalg.eigh(k)
        assert len(w) == 1 or w[1] - w[0] > 1e-8
        psi = v[:, 0] * np.sign(v[:, 0].sum())
        assert psi.min() > 1e-9
        raw = sg * psi
        s = max(abs(two_m), c.two_special) / 2
        assert abs(raw @ c.spin_sq[block] @ raw - s * (s + 1)) < 1e-7
    e = c.levels(h)
    for t in e:
        if t >= c.two_special and t + 2 in e:
            assert e[t + 2] > e[t] + 1e-8
        if t < c.two_special:
            assert e[t] > e[c.two_special] + 1e-8
    return len(sectors)


# Random clusters, including unequal spin lengths and ferromagnetic bonds.
clusters = [Cluster([.5] * 3, [.5] * 3), Cluster([1, .5, .5], [.5, .5]),
            Cluster([.5] * 4, [.5]), Cluster([1.5, 1], [.5, .5]),
            Cluster([1, 1], [1, 1]), Cluster([.5] * 5, [.5] * 2)]
n_models = n_sectors = 0
for c in clusters:
    for _ in range(4):
        n_sectors += check_theorem(c, c.hamiltonian(random_coupling(c)))
        n_models += 1
print("random models tested:", n_models)
print("fixed-M sectors tested:", n_sectors)

# Reference model S_A.S_B against its closed-form lowest levels.
ref = clusters[-1]
all_ab = (ref.in_a[:, None] != ref.in_a[None, :]).astype(float)
ref_levels = ref.levels(ref.hamiltonian(all_ab))
small = min(ref.s_a, ref.s_b)
print(f"reference model: S_A = {ref.s_a}, S_B = {ref.s_b}")
for t, energy in ref_levels.items():
    s = t / 2
    if t >= ref.two_special:
        formula = 0.5 * (s * (s + 1) - ref.s_a * (ref.s_a + 1)
                         - ref.s_b * (ref.s_b + 1))
    else:
        formula = -small * (small + s + 1)
    assert abs(energy - formula) < 1e-9
    print(f"  S = {s}: E/J = {energy:.4f}")

# Limited frustration: J >= g between sublattices, J <= g within one.
g = 1.0
for c in clusters:
    for _ in range(4):
        mixed = np.where(c.in_a[:, None] != c.in_a[None, :],
                         rng.uniform(g, 2 * g, (c.n, c.n)),
                         rng.uniform(-g, g, (c.n, c.n)))
        e = c.levels(c.hamiltonian(mixed))
        for t in e:
            if t >= c.two_special and t + 2 in e:
                assert e[t + 2] - e[t] >= g * (t / 2 + 1) - 1e-9
        assert min(e, key=e.get) <= c.two_special

# Star: three outer spins (A) around one central spin (B).
star = Cluster([.5] * 3, [.5])
J_STAR = 0.10  # eV, chosen model parameter


def star_hamiltonian(j_outer):
    coupling = np.full((4, 4), j_outer)
    coupling[:3, 3] = J_STAR
    return star.hamiltonian(coupling)


h_star = star_hamiltonian(0.0)
check_theorem(star, h_star)
e_star = star.levels(h_star)
assert np.allclose([e_star[0], e_star[2], e_star[4]],
                   np.array([-0.75, -1.25, 0.75]) * J_STAR)
print(f"star: J = {J_STAR:.2f} eV, |S_A-S_B| = {star.two_special / 2:.0f}")
for t, energy in e_star.items():
    print(f"  S = {t // 2}: E = {energy:.4f} eV")
idx = np.flatnonzero(star.two_m == 2)
vec = np.linalg.eigh(h_star[np.ix_(idx, idx)])[1][:, 0]
center_down = star.m[3, idx] < 0
vec = vec * np.sign(vec[center_down][0])
assert np.allclose(vec[~center_down], -vec[center_down][0] / 3)
print(f"  M=1 amplitude, center down: {vec[center_down][0]:.4f}")
print(f"  M=1 amplitude, one outer down: {vec[~center_down][0]:.4f}")


def singlet_minus_triplet(ratio):
    e = star.levels(star_hamiltonian(ratio * J_STAR))
    return e[0] - e[2]


crossing = brentq(singlet_minus_triplet, 0.0, 1.0)
assert abs(crossing - 1 / 3) < 1e-8
J_OUTER = 0.05  # eV, chosen beyond the crossing
e_frus = star.levels(star_hamiltonian(J_OUTER))
assert min(e_frus, key=e_frus.get) == 0
print(f"  ground spin changes at J'/J = {crossing:.4f}")
print(f"frustrated star: J' = {J_OUTER:.2f} eV")
for t, energy in e_frus.items():
    print(f"  S = {t // 2}: E = {energy:.4f} eV")

# Disconnected case: chain A-B-A plus an isolated B spin.
loose = Cluster([.5, .5], [.5, .5])
coupling = np.zeros((4, 4))
coupling[0, 2] = coupling[1, 2] = 1.0
e_loose = loose.levels(loose.hamiltonian(coupling))
assert abs(e_loose[0] - e_loose[2]) < 1e-10
print("disconnected chain A-B-A plus B, unit J:")
print(f"  E(0)/J = {e_loose[0]:.4f}, E(1)/J = {e_loose[2]:.4f}")

# Six-site Heisenberg ring: A holds sites 0,2,4 and B holds sites 1,3,5.
ring = clusters[0]
coupling = np.zeros((6, 6))
for k in range(3):
    coupling[k, 3 + k] = coupling[k, 3 + (k - 1) % 3] = 1.0
h_ring = ring.hamiltonian(coupling)
check_theorem(ring, h_ring)
e_ring = ring.levels(h_ring)
ring_gaps = np.diff([e_ring[t] for t in (0, 2, 4, 6)])
print("Heisenberg ring, 6 spins 1/2:")
for t, energy in e_ring.items():
    print(f"  S = {t // 2}: E/J = {energy:.4f}")


def h6_ring(spacing):
    """Full CI of the H6 ring in orthogonalized STO-6G site orbitals."""
    angle = np.arange(6) * np.pi / 3
    atoms = [("H", (spacing * np.cos(a), spacing * np.sin(a), 0.0))
             for a in angle]
    mol = gto.M(atom=atoms, basis="sto-6g", unit="Angstrom", verbose=0)
    w, v = np.linalg.eigh(mol.intor("int1e_ovlp"))
    x = (v / np.sqrt(w)) @ v.T
    h1 = x.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ x
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                    x, x, x, x, optimize=True)
    nelec = (3, 3)
    h2 = fci.direct_spin1.absorb_h1e(h1, eri, 6, nelec, 0.5)
    h, ss = np.zeros((400, 400)), np.zeros((400, 400))
    for col in range(400):
        unit = np.zeros((20, 20))
        unit.flat[col] = 1.0
        h[:, col] = fci.direct_spin1.contract_2e(h2, unit, 6, nelec).ravel()
        ss[:, col] = fci.spin_op.contract_ss(unit, 6, nelec).ravel()
    h, ss = 0.5 * (h + h.T), 0.5 * (ss + ss.T)
    e = lowest_by_spin(h, ss)
    ground = np.linalg.eigh(h)[1][:, 0].reshape(20, 20)
    energies = np.array([e[t] for t in (0, 2, 4, 6)]) + mol.energy_nuc()
    return energies * HARTREE_EV, ground


def covalent_amplitudes(ground):
    """Singly occupied amplitudes, site-ordered and Marshall-signed."""
    strings = [int(s) for s in cistring.make_strings(range(6), 3)]
    out = []
    for ia, up in enumerate(strings):
        ib = strings.index(63 ^ up)
        ups = [k for k in range(6) if up >> k & 1]
        downs = [k for k in range(6) if not up >> k & 1]
        # Reordering from all-up-then-all-down to site order of the fermions.
        swaps = sum(d < u for d in downs for u in ups)
        down_on_a = sum(d % 2 == 0 for d in downs)
        out.append(ground[ia, ib] * (-1) ** (swaps + down_on_a))
    out = np.array(out)
    return out * np.sign(out.sum())


worst = []
for spacing in (2.5, 3.0):
    energies, ground = h6_ring(spacing)
    gaps = np.diff(energies)
    assert np.all(gaps > 0)
    amplitudes = covalent_amplitudes(ground)
    assert amplitudes.min() > 1e-4
    j_eff = gaps[2] / ring_gaps[2]
    predicted = j_eff * ring_gaps[:2]
    deviation = np.abs(predicted / gaps[:2] - 1)
    assert deviation.max() < 0.10
    worst.append(deviation.max())
    print(f"H6 ring, full CI/STO-6G, spacing {spacing:.1f} angstrom:")
    print(f"  E(S=0) = {energies[0]:.5f} eV")
    for s in range(3):
        print(f"  E({s + 1})-E({s}) = {gaps[s]:.5f} eV")
    print(f"  J from E(3)-E(2) = {j_eff:.5f} eV")
    print(f"  J in atomic units = {j_eff / HARTREE_EV:.6f} hartree")
    print(f"  predicted E(1)-E(0) = {predicted[0]:.5f} eV")
    print(f"  predicted E(2)-E(1) = {predicted[1]:.5f} eV")
    print(f"  largest gap deviation = {100 * deviation.max():.2f} percent")
    print(f"  singly occupied weight = {np.sum(amplitudes ** 2):.4f}")
    print(f"  smallest signed amplitude = {amplitudes.min():.4f}")
assert worst[1] < worst[0]

print("PASS")
```

Running it gives:

```
random models tested: 24
fixed-M sectors tested: 180
reference model: S_A = 2.5, S_B = 1.0
  S = 0.5: E/J = -2.5000
  S = 1.5: E/J = -3.5000
  S = 2.5: E/J = -1.0000
  S = 3.5: E/J = 2.5000
star: J = 0.10 eV, |S_A-S_B| = 1
  S = 0: E = -0.0750 eV
  S = 1: E = -0.1250 eV
  S = 2: E = 0.0750 eV
  M=1 amplitude, center down: 0.8660
  M=1 amplitude, one outer down: -0.2887
  ground spin changes at J'/J = 0.3333
frustrated star: J' = 0.05 eV
  S = 0: E = -0.1125 eV
  S = 1: E = -0.0875 eV
  S = 2: E = 0.1125 eV
disconnected chain A-B-A plus B, unit J:
  E(0)/J = -1.0000, E(1)/J = -1.0000
Heisenberg ring, 6 spins 1/2:
  S = 0: E/J = -2.8028
  S = 1: E/J = -2.1180
  S = 2: E/J = -0.5000
  S = 3: E/J = 1.5000
H6 ring, full CI/STO-6G, spacing 2.5 angstrom:
  E(S=0) = -77.17123 eV
  E(1)-E(0) = 0.08472 eV
  E(2)-E(1) = 0.19999 eV
  E(3)-E(2) = 0.24740 eV
  J from E(3)-E(2) = 0.12370 eV
  J in atomic units = 0.004546 hartree
  predicted E(1)-E(0) = 0.08470 eV
  predicted E(2)-E(1) = 0.20015 eV
  largest gap deviation = 0.08 percent
  singly occupied weight = 0.9611
  smallest signed amplitude = 0.0615
H6 ring, full CI/STO-6G, spacing 3.0 angstrom:
  E(S=0) = -76.94957 eV
  E(1)-E(0) = 0.01416 eV
  E(2)-E(1) = 0.03346 eV
  E(3)-E(2) = 0.04136 eV
  J from E(3)-E(2) = 0.02068 eV
  J in atomic units = 0.000760 hartree
  predicted E(1)-E(0) = 0.01416 eV
  predicted E(2)-E(1) = 0.03346 eV
  largest gap deviation = 0.01 percent
  singly occupied weight = 0.9934
  smallest signed amplitude = 0.0627
PASS
```
